# Margin comments on the hot-phonon bottleneck in polar carrier cooling

**The statement.** Hot carriers at temperature $T_e$ lose energy to longitudinal optical (LO) phonons, and these decay into a bath at $T_l<T_e$. In steady state a mode of wavevector $\mathbf q$ passes the power

$$P_q=\hbar\omega\,\frac{n_e-n_l}{\tau_e(q)+\tau_{ph}},\qquad n_{e}=\frac{1}{e^{\hbar\omega/k_BT_e}-1},\quad n_{l}=\frac{1}{e^{\hbar\omega/k_BT_l}-1}.$$

Here $\tau_e(q)$ is the time in which the carriers drive the mode towards $n_e$, and $\tau_{ph}$ is the time in which the mode relaxes towards $n_l$. At low carrier density $N$ the loss per carrier does not depend on $N$. At high density it falls as $1/N$ times a power of a logarithm. The comments below derive $P_q$, $\tau_e(q)$ and both limits.

## Comment 1. What is assumed

- The carriers are electrons in one isotropic parabolic band, $E_k=\hbar^2k^2/2m$, with two spin states. Their distribution is isotropic and thermal at $T_e$.
- The LO branch has one frequency $\omega$. Its modes are those of a continuum of volume $V$, so $\sum_{\mathbf q}\to V\int d^3q/(2\pi)^3$ over all $\mathbf q$.
- The coupling is the unscreened Fröhlich coupling, used in Fermi's golden rule. In SI units, with relative permittivities $\varepsilon_\infty$ and $\varepsilon_s$,

$$|M_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0Vq^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

- Every LO mode relaxes to the bath with the same time $\tau_{ph}$, and $T_l$ is fixed. The electrons exchange energy with this branch alone.
- $T_e$ is held fixed by an applied field, whose power equals the loss.

Three abbreviations shorten the algebra:

$$x=\frac{\hbar\omega}{k_BT_e},\qquad q_0=\sqrt{\frac{2m\omega}{\hbar}},\qquad s=\frac q{q_0}.$$

The definition of $q_0$ means $\hbar^2q_0^2/2m=\hbar\omega$.

## Comment 2. Why the electrons drive a mode towards $n_e$

Let $\nu$ be the occupation of mode $\mathbf q$. Emission takes an electron from $\mathbf k+\mathbf q$ to $\mathbf k$, and absorption does the reverse. With $f=f_{\mathbf k}$, $f'=f_{\mathbf k+\mathbf q}$ and $\delta=\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}-\hbar\omega)$, the golden rule gives

$$\dot\nu\big|_e=\frac{2\pi}{\hbar}|M_q|^2\,2\sum_{\mathbf k}\left[(\nu+1)f'(1-f)-\nu f(1-f')\right]\delta .$$

The factor 2 counts spin. For a Fermi function, $f/(1-f)=e^{-(E-\mu)/k_BT_e}$. The two energies differ by $\hbar\omega$, so

$$f'(1-f)=e^{-x}f(1-f').$$

Call the absorption coefficient $A_q=(2\pi/\hbar)|M_q|^2\,2\sum_{\mathbf k}f(1-f')\,\delta$. Then

$$\dot\nu\big|_e=(\nu+1)e^{-x}A_q-\nu A_q=(1-e^{-x})A_q\,(n_e-\nu),$$

because $e^{-x}/(1-e^{-x})=n_e$. This is relaxation towards $n_e$ with

$$\frac1{\tau_e(q)}=(1-e^{-x})A_q .$$

The time $\tau_e(q)$ describes the net effect of absorption and stimulated emission on a mode. It is not the scattering time of an electron.

## Comment 3. Why the two times add

The bath contributes $-(\nu-n_l)/\tau_{ph}$. In steady state the mode receives quanta as fast as it loses them:

$$\frac{n_e-\nu}{\tau_e}=\frac{\nu-n_l}{\tau_{ph}}
\quad\Rightarrow\quad
\nu=\frac{\tau_{ph}n_e+\tau_en_l}{\tau_e+\tau_{ph}} .$$

Inserting $\nu$ on either side gives the flow of quanta $(n_e-n_l)/(\tau_e+\tau_{ph})$. Multiplication by $\hbar\omega$ gives $P_q$. The times add because the same net flow of quanta passes through both steps in series.

The mode's position between bath and electrons is the filling fraction

$$F_q=\frac{\nu-n_l}{n_e-n_l}=\frac{\tau_{ph}}{\tau_e(q)+\tau_{ph}},\qquad 0<F_q<1,$$

so that $P_q=\hbar\omega(n_e-n_l)F_q/\tau_{ph}$. A mode with $F_q$ near 1 is hot: it sits near $n_e$, and its decay sets the flow.

## Comment 4. The driving time of a Fröhlich mode

From here on the electrons are nondegenerate. Their distribution is

$$f_{\mathbf k}=\frac N{N_c}e^{-E_k/k_BT_e},\qquad N_c=2\left(\frac{mk_BT_e}{2\pi\hbar^2}\right)^{3/2},\qquad \frac N{N_c}\ll1,$$

and $1-f'$ is replaced by 1. Then $2\sum_{\mathbf k}f\,\delta=NV\langle\delta\rangle$, where the brackets denote the Maxwell average.

Let $\kappa=k_\parallel/q_0$, with $k_\parallel$ the component of $\mathbf k$ along $\mathbf q$. The energy transfer is

$$E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\hbar\omega\,(s^2+2s\kappa).$$

The variable $\kappa$ has the probability density $\sqrt{x/\pi}\,e^{-x\kappa^2}$. The delta function selects $\kappa=(1/s-s)/2$ and supplies the factor $1/(2s\hbar\omega)$, so

$$\langle\delta\rangle=\frac1{\hbar\omega}\sqrt{\frac x\pi}\,\frac1{2s}\,e^{-\frac x4(s-1/s)^2}.$$

The coupling strength is collected in the Fröhlich constant and a time $\tau_0$:

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac m{2\hbar\omega}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),\qquad \frac1{\tau_0}=2\alpha\omega .$$

In these terms $|M_q|^2=4\pi\alpha(\hbar\omega)^2/(Vq_0^3s^2)$. The product $(2\pi/\hbar)|M_q|^2NV\langle\delta\rangle$ becomes

$$A_q=\frac{2\pi^{3/2}\sqrt x}{\tau_0}\,\frac N{q_0^3}\,g(s),\qquad g(s)=s^{-3}e^{-\frac x4(s-1/s)^2}.$$

Since $g(1)=1$, the ratio of the two times is

$$\frac{\tau_{ph}}{\tau_e(q)}=\eta\,g(s),\qquad \eta=2\pi^{3/2}\sqrt x\,(1-e^{-x})\,\frac N{q_0^3}\,\frac{\tau_{ph}}{\tau_0}.$$

The parameter $\eta$ is proportional to density, and it compares the two times at $q=q_0$.

## Comment 5. One formula for all nondegenerate densities

With $F=\eta g/(1+\eta g)$, the sum over modes gives the power density

$$\frac PV=\frac{\hbar\omega(n_e-n_l)}{\tau_{ph}}\,\mathcal M,\qquad \mathcal M=\frac{q_0^3}{2\pi^2}\int_0^\infty s^2F\,ds .$$

The quantity $\mathcal M$ is a number of modes per volume, each weighted by its filling fraction. It is the effective density of coupled modes.

The substitution $s=e^u$ turns $(s-1/s)^2$ into $4\sinh^2u$. The integral becomes

$$\int_0^\infty s^2F\,ds=\int_{-\infty}^{\infty}\frac{\eta\,e^{-x\sinh^2u}}{1+\eta\,e^{-3u-x\sinh^2u}}\,du .$$

## Comment 6. Low density, and where the exponential comes from

For $\eta\to0$ the denominator tends to 1. Since $\sinh^2u=(\cosh2u-1)/2$,

$$\int_{-\infty}^{\infty}e^{-x\sinh^2u}\,du=e^{x/2}K_0(x/2),$$

with $K_0$ the modified Bessel function. Dividing $P/V$ by $N$ and using $n_e(1-e^{-x})=e^{-x}$ gives the loss per carrier

$$p_0=\frac{\hbar\omega}{\tau_0}\,e^{-x}\,G(x)\left(1-\frac{n_l}{n_e}\right),\qquad G(x)=\sqrt{\frac x\pi}\,e^{x/2}K_0(x/2).$$

Density has cancelled: twice as many electrons drive each mode twice as fast.

The factor $G$ is below 1, because $\sinh^2u\ge u^2$ bounds the integral by $\sqrt{\pi/x}$. It tends to 1 for $x\to\infty$, where the integral is confined to small $u$. The short form

$$p_0\simeq\frac{\hbar\omega}{\tau_0}\,e^{-\hbar\omega/k_BT_e}$$

therefore needs two further conditions: $k_BT_e\ll\hbar\omega$ and $n_l\ll n_e$.

## Comment 7. The same limit, counted electron by electron

The sum over modes can be checked by following one electron of wavenumber $k=\kappa_tq_0$ with $\kappa_t>1$. Energy conservation restricts the emitted phonon to $s$ between $\kappa_t-\sqrt{\kappa_t^2-1}$ and $\kappa_t+\sqrt{\kappa_t^2-1}$. The angular integral over the delta function leaves $\int ds/s=2\,\mathrm{arcosh}\,\kappa_t$, and the spontaneous emission rate is

$$W=\frac1{\tau_0}\,\frac{\mathrm{arcosh}\,\kappa_t}{\kappa_t}.$$

Let $y=\kappa_t^2=E/\hbar\omega$. The Maxwell density of $y$ is $(2/\sqrt\pi)\,x^{3/2}\sqrt y\,e^{-xy}$, so

$$\langle W\rangle=\frac{2x^{3/2}}{\sqrt\pi\,\tau_0}\int_1^\infty e^{-xy}\,\mathrm{arcosh}\sqrt y\;dy .$$

Integration by parts followed by $\sqrt y=\cosh u$ turns the integral into $x^{-1}\int_0^\infty e^{-x\cosh^2u}du$. Hence $\langle W\rangle=e^{-x}G(x)/\tau_0$. This agrees with $p_0/\hbar\omega$ for $n_l=0$. The exponential is the Boltzmann factor at the emission threshold $E=\hbar\omega$.

## Comment 8. High density, and whether the total saturates

Suppose first that a finite set of modes couples and all others are cut off. For $\eta\to\infty$ each $F$ in the set tends to 1. The total then saturates at the number of modes in the set times $\hbar\omega(n_e-n_l)/\tau_{ph}$, and the loss per carrier falls as $1/N$.

In the parabolic band the set is not finite, since $g(s)>0$ for every $s$. Its growth follows from the scale

$$L=\sqrt{\frac{4\ln\eta}x},\qquad s=Lt .$$

In terms of $t$,

$$\ln(\eta g)=(1-t^2)\ln\eta-3\ln(Lt)+\frac x2-\frac x{4L^2t^2}.$$

For $\eta\to\infty$ the first term dominates at every fixed $t\ne1$, because $\ln L$ grows more slowly than $\ln\eta$. So $F\to1$ for $t<1$ and $F\to0$ for $t>1$.

The limit may be taken under the integral. For $t\le1$ one has $F\le1$. For $t>1$, once $L\ge1$ and $\ln\eta\ge1$, the bound $(s-1/s)^2\ge s^2-2$ gives $F\le\eta g\le e^{x/2}e^{-(t^2-1)}$. Dominated convergence then yields $\int_0^\infty t^2F\,dt\to1/3$, and

$$\mathcal M\to\frac{q_0^3}{6\pi^2}\left(\frac{4\ln\eta}x\right)^{3/2},\qquad
\frac P{NV}\to\frac{\hbar\omega(n_e-n_l)}{\tau_{ph}}\,\frac{q_0^3}{6\pi^2N}\left(\frac{4\ln\eta}x\right)^{3/2}.$$

The arrows mean that the ratio of the two sides tends to 1. The total keeps growing, but only as a power of $\ln N$.

## Comment 9. How close to $1/N$ at a finite density

Let $p=P/(NV)$ and define the local exponent $r=-d\ln p/d\ln N$ at fixed temperatures. Since $F=\eta g/(1+\eta g)$ and $\eta\propto N$,

$$N\frac{\partial F}{\partial N}=F(1-F).$$

Because $p\propto\mathcal M/N$,

$$r=1-\frac{\int s^2F(1-F)\,ds}{\int s^2F\,ds}=\frac{\int_0^\infty s^2F^2\,ds}{\int_0^\infty s^2F\,ds}.$$

Each mode carries power in proportion to $F$. So $r$ is the power-weighted mean filling fraction, and $0<r<1$. It tends to 0 for $\eta\to0$. It tends to 1 for $\eta\to\infty$, because $F^2$ has the same limits and bounds as $F$ in Comment 8. A measure of how hot the modes are is thus also the slope of the density law.

## Comment 10. High density without degeneracy

From $mk_BT_e/\hbar^2=q_0^2/2x$ follows $N_c=2q_0^3/(4\pi x)^{3/2}$. Inserting this in $\eta$ gives

$$\eta=\frac N{N_c}\,\frac{1-e^{-x}}{2x}\,\frac{\tau_{ph}}{\tau_0}.$$

Since $1-e^{-x}<x$, a large $\eta$ together with $N\ll N_c$ requires $\tau_{ph}\gg2\tau_0$. The limit $\eta\to\infty$ of Comments 8 and 9 is to be read in this sense, with $\tau_{ph}/\tau_0$ large enough to keep $N/N_c$ small.

## Comment 11. Numbers for a polar channel at high bias

Take a model n-type polar semiconductor channel, thick enough to be treated as bulk. A high bias holds its electrons at $T_e=$ 1000 K, while the bath stays at $T_l=$ 300 K. The assumed parameters are $\hbar\omega=$ 90 meV, $m=$ 0.2 electron masses, $\varepsilon_\infty=$ 5, $\varepsilon_s=$ 10 and $\tau_{ph}=$ 5 ps.

They give $x=$ 1.04, $\alpha=$ 0.550, $\tau_0=$ 6.65 fs and $q_0=$ 0.687 nm⁻¹. The occupations are $n_e=$ 0.543 and $n_l=$ 0.0317. With $G=$ 0.864, the low-density loss is $p_0=$ 3.87 eV/ps per electron.

The integrals of Comments 5 and 9 give the following values.

| $N$ (cm⁻³) | $\eta$ | $P/V$ (W/cm³) | $p$ (eV/ps) | $r$ |
|---|---|---|---|---|
| 10¹⁵ | 0.0171 | 6.04 × 10⁸ | 3.77 | 0.0253 |
| 10¹⁶ | 0.171 | 5.07 × 10⁹ | 3.16 | 0.155 |
| 10¹⁷ | 1.71 | 2.77 × 10¹⁰ | 1.73 | 0.366 |
| 10¹⁸ | 17.1 | 9.78 × 10¹⁰ | 0.610 | 0.530 |

In the last row $N/N_c=$ 0.0732, which bounds every electron occupation from above. The mode at $q_0$ then holds 0.515 quanta, between $n_l$ and $n_e$.

The third column is also the power density that the field must supply. Between the last two rows the density rises tenfold, and this power rises by a factor of 3.53. The loss per electron in the last row is 0.158 of $p_0$, and there it falls locally as $N^{-r}$ with $r=$ 0.530.